# Finite image energy of an electron at a Thomas-Fermi metal surface: test program

```python
"""
Image energy of an electron outside a Thomas-Fermi metal half-space.

Result under test: W(0) = -e^2 k/(12 pi eps0), i.e. -k/3 in Hartree units.
Metal at z < 0, vacuum at z > 0, electron at height d.
  k      Thomas-Fermi wave number, k^2 = e^2 g/(eps eps0)
  g      density of states at the Fermi level per volume and energy
  q      in-plane wave number; kappa = sqrt(q^2 + k^2)
  eps    relative background permittivity of the metal (1 in the result)
  W(d)   reversible work to bring the electron from infinity to d
Tests use Hartree units with k = 1 unless stated; the example uses nm and eV.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_bvp
from scipy.linalg import solveh_banded
from scipy.optimize import minimize_scalar
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve
from scipy.special import expit


def reflection(q, eps=1.0):
    """Derived reflection factor for k = 1, free of cancellation at eps = 1."""
    kappa = np.sqrt(q * q + 1.0)
    if eps == 1.0:
        return 1.0 / (kappa + q) ** 2
    return (eps * kappa - q) / (eps * kappa + q)


def q_integral(func, d, q_min=0.0):
    """Integral of func(q) exp(-2 q d) over q > q_min, on a stretched axis."""
    t_max = 40.0 if d == 0 else min(40.0, np.arcsinh(40.0 / d))

    def integrand(t):
        q = np.sinh(t)
        return func(q) * np.exp(-2 * q * d) * np.cosh(t)
    return quad(integrand, np.arcsinh(q_min), t_max,
                epsabs=1e-13, epsrel=1e-11, limit=400)[0]


def image_energy(d, eps=1.0):
    return -0.5 * q_integral(lambda q: reflection(q, eps), d)


# ---- Real-space solution with the unit charge exactly on the surface -------
def flux_matrix(edge_weight, centres):
    """Finite-volume matrix of d/dx(weight d/dx), no flux at the ends."""
    g = edge_weight / np.diff(centres)
    main = np.zeros(len(centres))
    main[:-1] -= g
    main[1:] -= g
    return diags([g, main, g], [-1, 0, 1]).tolil()


def surface_charge_solution(n_r, n_mu, r_out=100.0):
    """Return induced potential at the charge and the total energy functional.
    Spherical coordinates about the charge; mu = cos(polar angle)."""
    r = np.concatenate(([0.0], np.geomspace(1e-3, r_out, n_r)))
    s = np.linspace(-1, 1, n_mu + 1)
    mu = s * np.abs(s)                      # cells crowd at the metal surface
    rc, mc = (r[1:] + r[:-1]) / 2, (mu[1:] + mu[:-1]) / 2
    dr, dmu = np.diff(r), np.diff(mu)
    a0, a1 = np.diff(r**3) / 3, np.diff(r**2) / 2
    metal = (mc < 0).astype(float)
    radial = flux_matrix(r[1:-1] ** 2, rc)
    g_out = r_out**2 / (r_out - rc[-1])
    radial[-1, -1] -= g_out
    angular = flux_matrix(1 - mu[1:-1] ** 2, mc)
    matrix = (kron(radial, diags(dmu)) + kron(diags(dr), angular)
              - kron(diags(a0), diags(dmu * metal)))
    rhs = np.outer(a1, dmu * metal)
    rhs[-1] += g_out / r_out * dmu          # total potential vanishes far away
    psi = spsolve(matrix.tocsc(), rhs.ravel()).reshape(len(rc), len(mc))
    # induced charge density, cell average, from the Thomas-Fermi relation
    rho = -metal * (psi + (a1 / a0)[:, None]) / (4 * np.pi)
    ring = 2 * np.pi * dmu[None, :]
    volume = a0[:, None] * ring
    energy = (np.sum(rho * a1[:, None] * ring)        # with external charge
              + 0.5 * np.sum(rho * psi * volume)      # induced with itself
              + 2 * np.pi * np.sum(rho**2 * volume))  # internal cost
    return np.sum(psi[0] * dmu) / 2, energy


psi_coarse, energy_coarse = surface_charge_solution(150, 50)
psi_fine, energy_fine = surface_charge_solution(300, 100)
w_surface = image_energy(0.0)
assert abs(w_surface + 1 / 3) < 1e-9
# one per cent covers the second-order grid error and the finite outer radius
assert abs(psi_fine / 2 + 1 / 3) < 0.01 / 3
assert abs(energy_fine + 1 / 3) < 0.01 / 3


# ---- Reflection factor from finite differences in z ------------------------
def mode_potential(q, d, eps, k2, h=0.005):
    n = int(round((d + 15 / q) / h))
    links = (np.arange(-n, n + 2) - 0.5) * h
    perm = np.where(links < 0, eps, 1.0)
    mass = perm * q * q + np.where(links < 0, eps * k2, 0.0)
    main = (perm[1:] + perm[:-1]) / h**2 + (mass[1:] + mass[:-1]) / 2
    upper = np.concatenate(([0.0], -perm[1:-1] / h**2))
    source = np.zeros(2 * n + 1)
    at_charge = n + int(round(d / h))
    source[at_charge] = 4 * np.pi / h
    return solveh_banded(np.array([upper, main]), source)[at_charge]


mode_error = 0.0
for eps_test in (1.0, 1.2):
    for q_test in (0.3, 1.0, 3.0):
        induced = (mode_potential(q_test, 0.7, eps_test, 1.0)
                   - mode_potential(q_test, 0.7, 1.0, 0.0))
        formula = (-2 * np.pi / q_test * reflection(q_test, eps_test)
                   * np.exp(-1.4 * q_test))
        mode_error = max(mode_error, abs(induced / formula - 1))
assert mode_error < 2e-3

# ---- Background permittivity other than one restores the divergence --------
eps_bad, d_small = 1.2, 1e-5
divergence = -4 * d_small * image_energy(d_small, eps_bad)
assert abs(divergence / ((eps_bad - 1) / (eps_bad + 1)) - 1) < 1e-2


# ---- Logarithmic force close to the surface --------------------------------
def attraction(d):
    return q_integral(lambda q: q * reflection(q), d)


step = 1e-3
slope = (image_energy(0.5 + step) - image_energy(0.5 - step)) / (2 * step)
assert abs(slope / attraction(0.5) - 1) < 1e-4
log_slope = (attraction(1e-5) - attraction(1e-4)) / np.log(10)
assert abs(log_slope - 0.25) < 1e-3

# ---- Far expansion about the shifted image plane ---------------------------
far = 11.0
far_term = 1 / (16 * far**4)
far_rest = image_energy(far - 1) + 1 / (4 * far)
assert abs(far_rest / (-far_term) - 1) < 0.05

# ---- Penetration of a uniform field, tested with k = 2 ---------------------
grid = np.linspace(-12, 0, 200)
field = solve_bvp(lambda z, y: np.vstack((y[1], 4 * y[0])),
                  lambda ya, yb: np.array([ya[0], yb[1] - 1]),
                  grid, np.zeros((2, grid.size)), tol=1e-7)
assert field.success and abs(field.sol(0.0)[0] - 0.5) < 1e-5


# ---- Schottky barrier with image energy and penetrating field --------------
def barrier_top(f):
    """Height of the maximum relative to zero field, and its position."""
    guess = np.sqrt(1 / (4 * f))
    res = minimize_scalar(lambda d: -(image_energy(d) - f * (d + 1)),
                          bounds=(0.3 * guess, 2 * guess), method="bounded",
                          options={"xatol": 1e-6 * guess})
    return -res.fun, res.x


f_test = 1e-3
top_test, _ = barrier_top(f_test)
extra = -top_test - np.sqrt(f_test)
assert abs(extra / f_test**2 - 1) < 0.1

# ---- Worked example: titanium emitting into vacuum (rough inputs) ----------
atoms = 57.0            # per nm^3
dos_atom = 0.9          # states per eV and atom, both spins
valence = 4             # electrons per atom, used only for the plasma energy
field_mv_cm = 0.1       # applied field
temperature = 1200.0    # K
spill = 0.1             # nm, image plane outside the edge through spill-out
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # eV nm
hbar2_m = sc.hbar**2 / sc.m_e / sc.e * 1e18                # eV nm^2
hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr = sc.physical_constants["Bohr radius"][0] * 1e9       # nm
dos = atoms * dos_atom
k_tf = np.sqrt(4 * np.pi * coulomb * dos)                  # 1/nm
scale = coulomb * k_tf                                     # eV
w0 = scale * w_surface
w0_si = -sc.e * (k_tf * 1e9) / (12 * np.pi * sc.epsilon_0)  # eV
assert abs(w0 / w0_si - 1) < 1e-8

field_v_nm = field_mv_cm * 0.1                             # V/nm
top, position = barrier_top(field_v_nm / (scale * k_tf))
lowering, d_top = -top * scale, position / k_tf
classical_lowering = np.sqrt(coulomb * field_v_nm)
assert abs(lowering - classical_lowering) < 1e-6

# sizes of neglected effects
spacing = atoms ** (-1 / 3)
share_grainy = (q_integral(reflection, 0.0, np.pi / spacing / k_tf)
                / q_integral(reflection, 0.0))


def surface_shift(d_nm):
    """Potential energy shift in the metal surface below the charge, eV."""
    return scale * q_integral(
        lambda q: 2 * q / (q + np.sqrt(q * q + 1)), d_nm * k_tf / 2)


plasma = np.sqrt(4 * np.pi * coulomb * atoms * valence * hbar2_m)
lag_length = np.sqrt(2 * abs(w0) * hbar2_m) / plasma
w_one = scale * image_energy(k_tf)
spill_change = -coulomb / 4 * (1 / (1 - spill) - 1 / (1 + 1 / k_tf))
kt = sc.k * temperature / sc.e
curvature = coulomb / (2 * (d_top + 1 / k_tf) ** 3)
quantum = np.sqrt(hbar2_m * curvature)
tunnel = quad(lambda e: expit(2 * np.pi * e / quantum) * np.exp(-e / kt) / kt,
              -0.3, 4.0, points=[-0.02, 0.0, 0.02, 0.2], limit=400)[0]
angle = quantum / (2 * kt)
assert abs(tunnel / (angle / np.sin(angle)) - 1) < 1e-5

print("TESTS (Hartree units, k = 1)")
print(f"W(0) by quadrature: {w_surface:.8f}")
print(f"half induced potential, real space, coarse grid: {psi_coarse/2:.5f}")
print(f"half induced potential, real space, fine grid: {psi_fine/2:.5f}")
print(f"energy functional, real space, coarse grid: {energy_coarse:.5f}")
print(f"energy functional, real space, fine grid: {energy_fine:.5f}")
print(f"largest relative error of reflection factor: {mode_error:.1e}")
print(f"-4 d W at d = {d_small:.0e}, background {eps_bad}: {divergence:.5f}")
print(f"force growth per unit of ln(1/d): {log_slope:.5f}")
print(f"W + 1/(4D) at D = {far:.0f}: {far_rest:.3e}; term: {-far_term:.3e}")
print(f"extra lowering at F = {f_test}: {extra:.3e}; F^2: {f_test**2:.3e}")
print("EXAMPLE: titanium, rough inputs")
print(f"atomic density: {atoms:.0f} per nm^3")
print(f"density of states: {dos_atom} per eV and atom")
print(f"density of states per volume: {dos:.1f} per eV nm^3")
print(f"e^2/(4 pi eps0): {coulomb:.5f} eV nm")
print(f"k_TF: {k_tf:.2f} 1/nm = {k_tf*bohr:.3f} 1/bohr")
print(f"screening length: {1/k_tf:.4f} nm")
print(f"W(0): {w0:.2f} eV = {w0/hartree:.4f} hartree")
print("d (nm), W (eV), classical image (eV), shifted image (eV)")
print(f"0.00  {w0:.4f}  -infinity  {-scale/4:.4f}")
for d_nm in (0.01, 0.03, 0.1, 0.3, 1.0, 3.0):
    print(f"{d_nm:.2f}  {scale*image_energy(d_nm*k_tf):.4f}  "
          f"{-coulomb/(4*d_nm):.4f}  {-coulomb/(4*(d_nm+1/k_tf)):.4f}")
print(f"applied field: {field_mv_cm} MV/cm")
print(f"barrier top at d: {d_top:.3f} nm")
print(f"barrier lowering: {lowering:.5f} eV")
print(f"classical Schottky lowering: {classical_lowering:.5f} eV")
print(f"energy from field penetration: {field_v_nm/k_tf*1e3:.3f} meV")
print("NEGLECTED EFFECTS")
print(f"cube root of the volume per atom, a: {spacing:.3f} nm")
print(f"share of W(0) from q above pi/a: {100*share_grainy:.1f} %")
for d_nm in (0.3, 1.0, d_top):
    print(f"surface energy shift, charge at {d_nm:.2f} nm: "
          f"{surface_shift(d_nm):.4f} eV")
print(f"plasma energy, {valence} free electrons per atom: {plasma:.1f} eV")
print(f"lag length v/omega_p after falling by |W(0)|: {lag_length:.3f} nm")
print(f"W at 1 nm: {w_one:.4f} eV")
print(f"change at 1 nm, image plane at +{spill} nm: {spill_change:.4f} eV")
print(f"W(0) for density of states -20 %: {w0*np.sqrt(0.8):.2f} eV")
print(f"W(0) for density of states +20 %: {w0*np.sqrt(1.2):.2f} eV")
print(f"thermal energy at {temperature:.0f} K: {kt:.4f} eV")
print(f"barrier quantum hbar omega: {quantum*1e3:.2f} meV")
print(f"net current factor, tunnelling and reflection at a parabolic top: {tunnel:.5f}")
print("all assertions hold")
```

Printed output:

```
TESTS (Hartree units, k = 1)
W(0) by quadrature: -0.33333333
half induced potential, real space, coarse grid: -0.33332
half induced potential, real space, fine grid: -0.33328
energy functional, real space, coarse grid: -0.33265
energy functional, real space, fine grid: -0.33307
largest relative error of reflection factor: 7.1e-05
-4 d W at d = 1e-05, background 1.2: 0.09092
force growth per unit of ln(1/d): 0.24998
W + 1/(4D) at D = 11: -4.201e-06; term: -4.269e-06
extra lowering at F = 0.001: 9.916e-07; F^2: 1.000e-06
EXAMPLE: titanium, rough inputs
atomic density: 57 per nm^3
density of states: 0.9 per eV and atom
density of states per volume: 51.3 per eV nm^3
e^2/(4 pi eps0): 1.43996 eV nm
k_TF: 30.47 1/nm = 1.612 1/bohr
screening length: 0.0328 nm
W(0): -14.62 eV = -0.5374 hartree
d (nm), W (eV), classical image (eV), shifted image (eV)
0.00  -14.6241  -infinity  -10.9681
0.01  -9.2149  -35.9991  -8.4068
0.03  -5.9002  -11.9997  -5.7304
0.10  -2.7197  -3.5999  -2.7103
0.30  -1.0819  -1.2000  -1.0816
1.00  -0.3486  -0.3600  -0.3486
3.00  -0.1187  -0.1200  -0.1187
applied field: 0.1 MV/cm
barrier top at d: 5.967 nm
barrier lowering: 0.12000 eV
classical Schottky lowering: 0.12000 eV
energy from field penetration: 0.328 meV
NEGLECTED EFFECTS
cube root of the volume per atom, a: 0.260 nm
share of W(0) from q above pi/a: 58.8 %
surface energy shift, charge at 0.30 nm: 0.8563 eV
surface energy shift, charge at 1.00 nm: 0.0886 eV
surface energy shift, charge at 5.97 nm: 0.0026 eV
plasma energy, 4 free electrons per atom: 17.7 eV
lag length v/omega_p after falling by |W(0)|: 0.084 nm
W at 1 nm: -0.3486 eV
change at 1 nm, image plane at +0.1 nm: -0.0514 eV
W(0) for density of states -20 %: -13.08 eV
W(0) for density of states +20 %: -16.02 eV
thermal energy at 1200 K: 0.1034 eV
barrier quantum hbar omega: 15.94 meV
net current factor, tunnelling and reflection at a parabolic top: 1.00099
all assertions hold
```
